# Gate depletion and the capacitance-equivalent thickness

A doped semiconductor gate carries its charge in a layer of finite width, and this layer acts as an extra dielectric in series with the gate oxide. For a uniformly doped gate in the depletion approximation, the layer adds to the capacitance-equivalent thickness (CET) an amount proportional to the oxide field. This page derives that amount and evaluates it for a model indium tin oxide gate on Al$_2$O$_3$.

## 1. Premises and conventions

**Geometry.** The stack is planar, and all quantities depend on the coordinate normal to the layers alone. Charges and capacitances are per unit area. The coordinate $x$ measures distance into the gate, starting from $x=0$ at the gate/oxide interface.

**Signs.** The gate is n-type, and $q>0$ is the elementary charge. The oxide field $E_{\rm ox}\ge 0$ points from the gate towards the counter-electrode, so the gate carries positive charge. Inside the gate, $F(x)$ denotes the field component in that same direction, which is the direction of decreasing $x$. With electrostatic potential $\phi$, this means

$$F=+\frac{d\phi}{dx}.$$

**Permittivities.** The oxide has permittivity $\varepsilon_{\rm ox}=\kappa_{\rm ox}\varepsilon_0$ and the gate has $\varepsilon_g=\kappa_g\varepsilon_0$. Both are static values, independent of field and position within their layer.

**Depletion approximation.** The gate contains fully ionised donors of net density $N$. Mobile electrons are absent for $0<x<W$. For $x>W$ the gate is neutral and field-free. The gate is thicker than $W$.

**No other charge.** The oxide and its interface with the gate contain no charge, and no current flows through the oxide.

**Small-signal response.** Capacitance means the derivative $C=dQ/dV$, where $Q$ is the gate charge. The signal is slow enough for the electrons to follow it, while the donors stay ionised.

**Thickness scale.** The CET is the thickness of a reference dielectric, of permittivity $\varepsilon_{\rm ref}=\kappa_{\rm ref}\varepsilon_0$, whose parallel-plate capacitance equals the measured $C$:

$$\mathrm{CET}=\frac{\varepsilon_{\rm ref}}{C}.$$

The SiO$_2$-equivalent scale is used here, with $\kappa_{\rm ref}$ set to 3.9 by convention. The reference permittivity belongs to the scale and need not equal the permittivity of the oxide in the stack.

## 2. Depletion width from Gauss's law

Take a flat Gaussian box with one face in the neutral part of the gate and the other in the oxide. The field vanishes on the first face. On the second, the outward displacement is $\varepsilon_{\rm ox}E_{\rm ox}$. The enclosed charge per unit area is therefore

$$Q=\varepsilon_{\rm ox}E_{\rm ox}.$$

The charge consists of the uncovered donors between $x=0$ and $x=W$:

$$Q=\int_0^W qN\,dx=qNW.$$

Equating the two expressions gives the depletion width,

$$\boxed{W=\frac{\varepsilon_{\rm ox}E_{\rm ox}}{qN}}$$

The gate permittivity does not enter, because $W$ is fixed by counting charge.

## 3. Field and voltage drop in the gate

The field component along increasing $x$ is $-F$. Gauss's law in differential form then reads

$$\frac{d(-\varepsilon_gF)}{dx}=qN
\quad\Longrightarrow\quad
\frac{dF}{dx}=-\frac{qN}{\varepsilon_g},\qquad 0<x<W.$$

Integrating from $x$ to $W$ with $F(W)=0$ gives

$$F(x)=\frac{qN}{\varepsilon_g}(W-x).$$

At the interface this becomes $F(0)=qNW/\varepsilon_g=\varepsilon_{\rm ox}E_{\rm ox}/\varepsilon_g$. The displacement is thus continuous there, as it must be without interface charge.

A second integration, using $F=d\phi/dx$, gives the potential:

$$\phi(x)-\phi(0)=\frac{qN}{\varepsilon_g}\left(Wx-\frac{x^2}{2}\right).$$

The voltage drop across the depleted layer is the value at $x=W$:

$$V_g=\phi(W)-\phi(0)=\frac{qNW^2}{2\varepsilon_g}.$$

Inserting $W=Q/(qN)$ expresses the same drop through the charge or the oxide field:

$$\boxed{V_g=\frac{Q^2}{2q\varepsilon_gN}=\frac{(\varepsilon_{\rm ox}E_{\rm ox})^2}{2q\varepsilon_gN}}$$

The potential is higher in the neutral gate than at the interface. An electron's potential energy $-q\phi$ is therefore higher at the interface, which is the band bending that repels electrons from it.

## 4. Small-signal capacitance of the depleted layer

The inverse capacitance of the layer is the derivative of its voltage drop with respect to charge:

$$\frac{1}{C_g}=\frac{dV_g}{dQ}=\frac{Q}{q\varepsilon_gN}=\frac{W}{\varepsilon_g}.$$

The depleted layer therefore responds like a parallel-plate capacitor of thickness $W$ filled with the gate material.

The same result follows from where the added charge sits. A small increase $dQ$ moves the edge outwards by $dW=dQ/(qN)$, so the new donor charge appears at $x=W$. To first order, the field rises by $dQ/\varepsilon_g$ throughout $0<x<W$. The voltage drop rises by this field times the width, $dV_g=W\,dQ/\varepsilon_g$.

The ratio $Q/V_g$ is a different quantity:

$$\frac{Q}{V_g}=\frac{qNW}{qNW^2/(2\varepsilon_g)}=\frac{2\varepsilon_g}{W}=2C_g.$$

The factor 2 arises because the total charge is spread over the layer, at a mean distance $W/2$ from the interface, whereas the added charge sits at distance $W$. Using $Q/V_g$ in place of $dQ/dV_g$ would halve the gate's contribution to the CET.

## 5. Contribution to the CET

Let the oxide have thickness $t$. Without oxide charge its field is uniform, so its voltage drop is

$$V_{\rm ox}=E_{\rm ox}t=\frac{Q}{C_{\rm ox}},\qquad C_{\rm ox}=\frac{\varepsilon_{\rm ox}}{t}.$$

Take first an ideal metal counter-electrode, in which no voltage drops. The voltage measured from flat band is then

$$V=V_{\rm ox}+V_g.$$

The work-function difference between the electrodes shifts the applied voltage by a constant, which drops out on differentiation. Differentiating with respect to $Q$ gives

$$\frac{1}{C}=\frac{dV}{dQ}=\frac{1}{C_{\rm ox}}+\frac{1}{C_g}
=\frac{t}{\varepsilon_{\rm ox}}+\frac{W}{\varepsilon_g}.$$

Multiplication by $\varepsilon_{\rm ref}$ turns each term into an equivalent thickness:

$$\mathrm{CET}=\underbrace{\frac{\varepsilon_{\rm ref}}{\varepsilon_{\rm ox}}\,t}_{\mathrm{CET}_{\rm ox}}
+\underbrace{\frac{\varepsilon_{\rm ref}}{\varepsilon_g}\,W}_{\Delta\mathrm{CET}}.$$

With the depletion width of Section 2, the gate contribution is

$$\boxed{\Delta\mathrm{CET}=\frac{\varepsilon_{\rm ref}}{\varepsilon_g}W
=\frac{\varepsilon_{\rm ref}\,\varepsilon_{\rm ox}}{q\,\varepsilon_gN}\,E_{\rm ox}}$$

It is proportional to the oxide field and inversely proportional to the gate doping. At fixed field it does not depend on the oxide thickness.

Two permittivities appear in the numerator, with different roles. The factor $\varepsilon_{\rm ox}$ converts the oxide field into gate charge. The factor $\varepsilon_{\rm ref}$ converts an inverse capacitance into a thickness on the chosen scale. If thickness is instead expressed as an equivalent amount of the stack's own oxide, then $\varepsilon_{\rm ref}=\varepsilon_{\rm ox}$ and the contribution becomes

$$\Delta t=\frac{\varepsilon_{\rm ox}}{\varepsilon_g}W.$$

The relative increase is the same on either scale, because $\varepsilon_{\rm ref}$ cancels:

$$\frac{\Delta\mathrm{CET}}{\mathrm{CET}_{\rm ox}}=\frac{\varepsilon_{\rm ox}W}{\varepsilon_gt}.$$

**Semiconductor counter-electrode.** Such an electrode carries the charge $-Q$ and has its own voltage drop $V_s(Q)$. The sum for $V$ gains the term $V_s$, and $1/C$ gains $dV_s/dQ$. The gate term is unchanged when written in terms of $E_{\rm ox}$, since it depends on $Q=\varepsilon_{\rm ox}E_{\rm ox}$ alone.

**p-type gate.** Reversing the sign of every charge reverses all fields and potentials. The formulas then hold for their magnitudes, with $N$ the net acceptor density.

## 6. Dependence on applied voltage

The contribution is linear in the oxide field, but the oxide field is not linear in the voltage. For the metal counter-electrode, the relation between voltage and charge is

$$V=\frac{Q}{C_{\rm ox}}+\frac{Q^2}{2K},\qquad K=q\varepsilon_gN.$$

This is a quadratic equation for $Q$. Its non-negative solution for $V\ge0$ is

$$Q=\frac{K}{C_{\rm ox}}\left(\sqrt{1+\frac{2C_{\rm ox}^2V}{K}}-1\right).$$

Differentiating with respect to $V$ gives the capacitance directly as a function of voltage:

$$C=\frac{dQ}{dV}=\frac{C_{\rm ox}}{\sqrt{1+2C_{\rm ox}^2V/K}}.$$

Taking the inverse square and multiplying by $\varepsilon_{\rm ref}^2$ yields

$$\mathrm{CET}^2=\mathrm{CET}_{\rm ox}^2+\frac{2\varepsilon_{\rm ref}^2}{q\varepsilon_gN}\,V.$$

This agrees with Section 5. Squaring $1/C=1/C_{\rm ox}+Q/K$ gives

$$\frac{1}{C^2}=\frac{1}{C_{\rm ox}^2}+\frac{2}{K}\left(\frac{Q}{C_{\rm ox}}+\frac{Q^2}{2K}\right)
=\frac{1}{C_{\rm ox}^2}+\frac{2V}{K}.$$

For this stack, a plot of $\mathrm{CET}^2$ against $V$ is therefore a straight line. Its slope gives the product $\varepsilon_gN$.

## 7. Which steps need uniform doping

Let the donor density be a continuous positive function $N(x)$, and keep the premise that the gate is neutral and field-free beyond $W$. The charge and the field become

$$Q=q\int_0^WN(s)\,ds,\qquad F(x)=\frac{q}{\varepsilon_g}\int_x^WN(s)\,ds.$$

Integrating $F$ over the layer and exchanging the order of integration gives

$$V_g=\frac{q}{\varepsilon_g}\int_0^W\!dx\int_x^W\!N(s)\,ds
=\frac{q}{\varepsilon_g}\int_0^Ws\,N(s)\,ds,$$

because each $s$ is counted for all $x$ between 0 and $s$. Moving the edge changes both quantities:

$$\frac{dQ}{dW}=qN(W),\qquad \frac{dV_g}{dW}=\frac{qWN(W)}{\varepsilon_g}.$$

Their ratio is again $dV_g/dQ=W/\varepsilon_g$. The form $\Delta\mathrm{CET}=(\varepsilon_{\rm ref}/\varepsilon_g)W$ thus survives non-uniform doping. The slope against field, however, becomes local:

$$\frac{d\,\Delta\mathrm{CET}}{dE_{\rm ox}}
=\frac{\varepsilon_{\rm ref}}{\varepsilon_g}\,\frac{dW}{dQ}\,\frac{dQ}{dE_{\rm ox}}
=\frac{\varepsilon_{\rm ref}\varepsilon_{\rm ox}}{q\varepsilon_gN(W)}.$$

A constant slope, and with it the linear law of Section 5, requires a constant $N$ over the range swept by the depletion edge.

## 8. Illustration: indium tin oxide gate on Al$_2$O$_3$

**Inputs.** The oxide is modelled as a corundum film of thickness 6 nm with its $c$ axis normal to the film. The field then lies along $c$, a principal axis of the permittivity tensor, so the component parallel to $c$ is the one required. Its compiled static value is $\kappa_{\rm ox}=$ 11.614 (Stokey 2021, temperature not stated).

The gate is a model n-type indium tin oxide layer of thickness 30 nm, with an assumed relative permittivity $\kappa_g=$ 9 and an assumed net donor density $N=$ 5 × 10¹⁹ cm$^{-3}$. The counter-electrode is an ideal metal. The gate is biased positively, and the oxide field is $E_{\rm ox}=$ 0.3 V/nm.

**Charge and width.** The gate charge is

$Q=\varepsilon_{\rm ox}E_{\rm ox}=$ 0.0308 C/m$^2$.

Dividing by $qN$ gives the depletion width

$W=$ 3.85 nm,

which is smaller than the gate thickness, as the premises require.

**Voltage.** The depleted layer drops

$V_g=Q^2/(2q\varepsilon_gN)=$ 0.745 V.

The oxide drops $E_{\rm ox}t=$ 1.80 V, so the total measured from flat band is $V=$ 2.55 V.

**Equivalent thickness.** On the SiO$_2$-equivalent scale, the oxide alone contributes

$\mathrm{CET}_{\rm ox}=(\kappa_{\rm ref}/\kappa_{\rm ox})\,t=$ 2.01 nm.

The gate adds

$\Delta\mathrm{CET}=(\kappa_{\rm ref}/\kappa_g)\,W=$ 1.67 nm.

The total is $\mathrm{CET}=$ 3.68 nm. The gate contribution amounts to 82.8 % of the oxide contribution. The voltage form of Section 6, evaluated at the total $V$ above, gives the same CET of 3.68 nm.

**Field dependence.** Repeating the calculation at two lower fields gives the following values for the model stack.

| $E_{\rm ox}$ (V/nm) | $W$ (nm) | $V_g$ (V) | $\Delta\mathrm{CET}$ (nm) | CET (nm) |
|---:|---:|---:|---:|---:|
| 0.1 | 1.28 | 0.0828 | 0.556 | 2.57 |
| 0.2 | 2.57 | 0.331 | 1.11 | 3.13 |
| 0.3 | 3.85 | 0.745 | 1.67 | 3.68 |

From the first row to the last, the field triples. The depletion width and $\Delta\mathrm{CET}$ triple with it, while the voltage drop in the gate grows ninefold. These are the linear and quadratic laws derived above. The numerical values belong to the model gate, since they rest on its assumed permittivity and doping.